# A failing check and its repair

Subject: Lubrication-limited approach of a sphere to a wafer under constant force.

```python
"""
Result under test: a sphere (radius R) pushed by a constant force F to a flat
wall through a no-slip viscous liquid (viscosity mu) has, for gap h << R,
    drag = 6 pi mu R^2 V / h,   h(t) = h0 exp(-t/tau),   tau = 6 pi mu R^2 / F,
so the gap never closes in finite time. Two exceptions close it in finite time:
a van der Waals pull A R/(6 h^2) (A = Hamaker constant) and a slip length b on both surfaces.
V = approach speed, h0 = starting gap. SI units inside, engineering units printed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp, solve_bvp
from scipy.linalg import solve_banded

pi = np.pi
nm = 1e-9


# ---------- film flow: flux with slip on both surfaces, from the definition ----------
z, H, b_s, mu_s, grad_p, c0, c1 = sp.symbols("z H b mu g c0 c1", positive=True)
profile = grad_p * z**2 / (2 * mu_s) + c1 * z + c0
slope = sp.diff(profile, z)
constants_found = sp.solve(
    [profile.subs(z, 0) - b_s * slope.subs(z, 0),
     profile.subs(z, H) + b_s * slope.subs(z, H)], [c0, c1], dict=True)[0]
film_flux = sp.integrate(sp.expand(profile.subs(constants_found)), (z, 0, H))
assert sp.simplify(film_flux + grad_p * (H**3 + 6 * b_s * H**2) / (12 * mu_s)) == 0


# ---------- film pressure: finite-volume solution of volume conservation ----------
def solve_film(slip_ratio, cells=3000, reach=60.0):
    """Radius in units sqrt(2Rh), pressure in 24 mu R V/h^2, slip_ratio = 6b/h.
    Returns peak pressure and load divided by 6 pi mu R^2 V/h."""
    faces = np.sinh(np.linspace(0, np.arcsinh(reach), cells + 1))
    centres = 0.5 * (faces[1:] + faces[:-1])
    eta = 1 + faces**2
    conductance = faces * (eta**3 + slip_ratio * eta**2)
    inner = conductance[1:-1] / np.diff(centres)
    outer = conductance[-1] / (faces[-1] - centres[-1])
    ring_area = 0.5 * np.diff(faces**2)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -inner
    bands[2, :-1] = -inner
    bands[1, :-1] += inner
    bands[1, 1:] += inner
    bands[1, -1] += outer
    pressure = solve_banded((1, 1), bands, ring_area)
    return pressure[0], 16 * np.sum(pressure * ring_area)


def slip_factor(c):
    """Drag with slip divided by drag without slip, c = 6b/h."""
    return 2 / c * ((1 + 1 / c) * np.log1p(c) - 1)


peak_scaled, load_ratio = solve_film(0.0)
assert abs(peak_scaled * 24 / 3 - 1) < 2e-3      # peak pressure 3 mu R V/h^2
assert abs(load_ratio - 1) < 2e-3                # finite outer radius costs 6e-4
for c_test in (0.5, 3.0, 20.0):
    assert abs(solve_film(c_test)[1] / slip_factor(c_test) - 1) < 5e-3


# ---------- full Stokes drag at any gap ----------
def stokes_factor(gap):
    """Drag / (6 pi mu R V) from the bispherical series; gap = h/R."""
    a = 2 * np.arcsinh(np.sqrt(gap / 2))
    n = np.arange(1, int(25 / a) + 6)
    m = 2 * n + 1
    top = 2 * np.sinh(m * a) + m * np.sinh(2 * a)
    bottom = 4 * np.sinh(m * a / 2)**2 - m**2 * np.sinh(a)**2
    weight_n = n * (n + 1) / ((2 * n - 1) * (2 * n + 3))
    return 4 / 3 * np.sinh(a) * np.sum(weight_n * (top / bottom - 1))


def wall_green(x, y):
    """Velocity at x from unit point forces at y above a no-slip wall (x 8 pi mu)."""
    eye = np.eye(3)
    up_axis = eye[2]

    def free(d):
        dist = np.linalg.norm(d, axis=-1)[..., None, None]
        return eye / dist + d[..., :, None] * d[..., None, :] / dist**3

    flip = np.array([1.0, 1.0, -1.0])
    d_image = x - y * flip
    dist = np.linalg.norm(d_image, axis=-1)[..., None, None]
    height = y[..., 2][..., None, None]
    up = d_image[..., 2][..., None, None]
    outer = d_image[..., :, None] * d_image[..., None, :]
    gradient = (height * (eye / dist**3 - 3 * outer / dist**5)
                + up_axis[:, None] * d_image[..., None, :] / dist**3
                - (eye * up + d_image[..., :, None] * up_axis) / dist**3
                + 3 * outer * up / dist**5)
    return free(x - y) - free(d_image) + 2 * height * gradient * flip


def point_force_drag(gap, rings=40, points=80, around=64):
    """Same drag from rings of point forces inside the sphere, least squares."""
    cos_s = np.polynomial.legendre.leggauss(rings)[0]
    cos_p = np.polynomial.legendre.leggauss(points)[0]
    phi = 2 * pi * np.arange(around) / around
    radial = np.stack([np.cos(phi), np.sin(phi), 0 * phi], axis=1)
    inner_radius = 0.8
    sources = (inner_radius * np.sqrt(1 - cos_s**2)[:, None, None] * radial
               + (1 + gap + inner_radius * cos_s)[:, None, None] * np.eye(3)[2])
    rows_r, rows_z = [], []
    for c in cos_p:
        x = np.array([np.sqrt(1 - c**2), 0.0, 1 + gap + c])
        green = wall_green(x, sources)
        from_radial = np.einsum("smij,mj->si", green, radial) / around
        from_vertical = green[..., 2].mean(axis=1)
        both = np.concatenate([from_radial, from_vertical])
        rows_r.append(both[:, 0])
        rows_z.append(both[:, 2])
    matrix = np.vstack([rows_r, rows_z])
    target = np.concatenate([np.zeros(points), np.ones(points)])
    strength = np.linalg.lstsq(matrix, target, rcond=1e-13)[0]
    return 4 / 3 * np.sum(strength[rings:])


on_wall = wall_green(np.array([0.7, -0.4, 0.0]), np.array([0.1, 0.2, 0.9]))
assert np.max(np.abs(on_wall)) < 1e-12
start_ratio = 0.1
drag_series = stokes_factor(start_ratio)
drag_points = point_force_drag(start_ratio)
assert abs(drag_points / drag_series - 1) < 2e-3


def excess_drag(gap):
    return stokes_factor(gap) - 1 / gap


def stokes_time(gap_low, gap_high):
    """Time in units tau between two gaps under constant force, full Stokes drag."""
    return quad(lambda u: stokes_factor(np.exp(u)) * np.exp(u),
                np.log(gap_low), np.log(gap_high), epsrel=1e-7)[0]


decade_a = stokes_time(1e-3, 1e-2)
decade_b = stokes_time(1e-4, 1e-3)
assert abs(decade_a / np.log(10) - 1) < 1.5e-2
assert abs(decade_b / np.log(10) - 1) < 2e-3
log_slope = (excess_drag(1e-4) - excess_drag(1e-3)) / np.log(10)
log_slope_before = (excess_drag(1e-3) - excess_drag(1e-2)) / np.log(10)
assert abs(log_slope / log_slope_before - 1) < 0.1   # excess grows as a logarithm


# ---------- example: silica grain settling on an oxidised wafer (rough values) ----------
R = 10e-6
mu = 1.0e-3
T = 293.0
rho_grain, rho_water = 2200.0, 1000.0
hamaker = 0.05 * const.e
h0 = start_ratio * R
slip_length = 1.0 * nm
psi = 5e-3
salt = 0.01
eps_r = 80.0
stiffness = 35e9

volume = 4 / 3 * pi * R**3
F = volume * (rho_grain - rho_water) * const.g
tau = 6 * pi * mu * R**2 / F
h_cross = np.sqrt(hamaker * R / (6 * F))


def attraction(h):
    return hamaker * R / (6 * h**2)


def time_with_pull(h, h_star=h_cross):
    return tau / 2 * np.log((h0**2 + h_star**2) / (h**2 + h_star**2))


# constant force: trajectory uses the drag found by the film solver
free_run = solve_ivp(lambda t, h: -F * h / (load_ratio * 6 * pi * mu * R**2),
                     (0, 8 * tau), [h0], rtol=1e-9, atol=1e-18)
assert abs(free_run.y[0, -1] / (h0 * np.exp(-8)) - 1) < 1e-2

# pair attraction summed over half-space and sphere
half_space = dblquad(lambda s, zz: 12 * pi * s * zz / (s**2 + zz**2)**4,
                     1, np.inf, 0, np.inf)[0]
assert abs(half_space / (pi / 2) - 1) < 1e-5


def summed_attraction(h):
    def slice_force(u):
        height = np.exp(u)
        depth = height - h
        return half_space / pi**2 * hamaker * pi * depth * (2 * R - depth) / height**3
    return quad(slice_force, np.log(h), np.log(h + 2 * R), epsrel=1e-9, limit=200)[0]


assert abs(summed_attraction(h_cross) / attraction(h_cross) - 1) < 5e-3

# weight plus attraction: finite contact time
t_contact = time_with_pull(0.0)
pull_run = solve_ivp(lambda t, h: -(F + attraction(h)) * h / (6 * pi * mu * R**2),
                     (0, 0.99 * t_contact), [h0], rtol=1e-10, atol=1e-18)
assert abs(time_with_pull(pull_run.y[0, -1]) / (0.99 * t_contact) - 1) < 1e-5
t_contact_half = time_with_pull(0.0, h_cross / np.sqrt(2))

# weight plus slip: finite closing time
x0 = h0 / (6 * slip_length)
t_slip = tau * ((1 + x0)**2 * np.log(1 + x0) - (2 * x0 + x0**2) * np.log(x0) - x0)
slip_integral = quad(lambda u: slip_factor(6 * slip_length / np.exp(u)),
                     np.log(1e-9 * slip_length), np.log(h0), limit=300)[0]
assert abs(t_slip / (tau * slip_integral) - 1) < 1e-5

# Brownian spread of ln h under constant force
thermal_length = const.k * T / F
spread = np.sqrt(2 * thermal_length * (1 / h_cross - 1 / h0))
rng = np.random.default_rng(7)
steps = 2000
dt = np.log(h0 / h_cross) / steps
ell = thermal_length / nm
gaps = np.full(6000, h0 / nm)
for _ in range(steps):
    gaps = gaps + (ell - gaps) * dt + np.sqrt(2 * ell * gaps * dt) * rng.standard_normal(6000)
    assert gaps.min() > 0
spread_simulated = np.std(np.log(gaps))
assert abs(spread_simulated / spread - 1) < 0.06    # sampling error about 1 percent

# double-layer repulsion at constant surface charge
eps = eps_r * const.epsilon_0
number_density = salt * 1000 * const.N_A
kappa = np.sqrt(2 * number_density * const.e**2 / (eps * const.k * T))


def layer_energy(y):
    """Energy per area / (eps kappa psi^2), y = kappa h."""
    return 1 / np.tanh(y / 2) - 1


y_surface = psi * const.e / (const.k * T)
grid = np.linspace(-1, 1, 41)
layer = solve_bvp(lambda x, y: np.vstack([y[1], np.sinh(y[0])]),
                  lambda ya, yb: np.array([ya[1] + y_surface, yb[1] - y_surface]),
                  grid, np.vstack([0 * grid + y_surface, y_surface * grid]), tol=1e-7)
assert layer.success
pressure_full = np.cosh(layer.sol(0.0)[0]) - 1
pressure_linear = -y_surface**2 * (layer_energy(2.001) - layer_energy(1.999)) / 0.002
assert abs(pressure_full / pressure_linear - 1) < 0.03   # linearisation error

gap_scan = np.geomspace(0.3 * nm, 300 * nm, 4000)
repulsion = 2 * pi * R * eps * kappa * psi**2 * layer_energy(kappa * gap_scan)
repulsion_share = repulsion / (F + attraction(gap_scan))
worst = np.argmax(repulsion_share)
psi_stall = psi / np.sqrt(repulsion_share[worst])
assert repulsion_share[worst] < 1                       # the grain is not stalled

# remaining neglected effects
extra_time = stokes_time(h_cross / R, start_ratio) - np.log(h0 / h_cross)
particle_inertia = rho_grain * volume * h0 / (6 * pi * mu * R**2) / tau
liquid_inertia = rho_water * R**2 / mu / tau
reynolds = rho_water * (h0 / tau) * R / mu
h_last = 1.0 * nm
peak_pressure = (F + attraction(h_last)) / (2 * pi * R * h_last)
flattening = 2 / stiffness * np.sqrt(2 * R * h_last) * peak_pressure * quad(
    lambda x: 1 / (1 + x**2)**2, 0, np.inf)[0]
water_size = (18.015e-3 / (rho_water * const.N_A))**(1 / 3)
assert max(particle_inertia, liquid_inertia, reynolds, flattening / h_last) < 0.02

# ---------- printed numbers ----------
ms = 1e-3
print(f"Input: sphere radius = {R/nm:.0f} nm")
print(f"Input: starting gap = {h0/nm:.0f} nm")
print(f"Input: viscosity (rough) = {mu*1e3:.2f} mPa s")
print(f"Input: temperature = {T:.0f} K")
print(f"Input: grain density (rough) = {rho_grain:.0f} kg/m3")
print(f"Input: water density (rough) = {rho_water:.0f} kg/m3")
print(f"Input: Hamaker constant (rough) = {hamaker/const.e:.3f} eV")
print(f"Input: slip length (rough) = {slip_length/nm:.1f} nm")
print(f"Input: surface potential (rough) = {psi*1e3:.1f} mV")
print(f"Input: salt concentration = {salt:.3f} mol/L")
print(f"Input: relative permittivity (rough) = {eps_r:.0f}")
print(f"Input: combined elastic modulus (rough) = {stiffness/1e9:.0f} GPa")
print(f"Film solver: load / lubrication formula = {load_ratio:.5f}")
print(f"Film solver: peak pressure / formula = {peak_scaled*8:.5f}")
print(f"Stokes drag/(6 pi mu R V) at h/R=0.1, series = {drag_series:.4f}")
print(f"Same drag from point forces = {drag_points:.4f}")
print(f"Full drag / lubrication drag at h/R=0.1 = {drag_series*start_ratio:.4f}")
print(f"Full-drag time, h/R 1e-2 to 1e-3 = {decade_a:.4f} tau")
print(f"Full-drag time, h/R 1e-3 to 1e-4 = {decade_b:.4f} tau")
print(f"Lubrication time per decade = {np.log(10):.4f} tau")
print(f"Excess drag per unit ln(R/h) = {log_slope:.4f}")
print(f"Buoyant weight F = {F*1e12:.2f} pN")
print(f"Time constant tau = {tau/ms:.2f} ms")
print(f"Starting speed h0/tau = {h0/tau/nm*ms:.2f} nm/ms")
for target_gap in (100, 10, 1, 0.1):
    print(f"Weight alone: time to {target_gap} nm = {tau*np.log(h0/(target_gap*nm))/ms:.1f} ms")
print(f"Gap where attraction equals weight = {h_cross/nm:.2f} nm")
for target_gap in (100, 10, 1):
    print(f"With attraction: time to {target_gap} nm = {time_with_pull(target_gap*nm)/ms:.1f} ms")
print(f"With attraction: contact time = {t_contact/ms:.1f} ms")
print(f"Contact time / tau = {t_contact/tau:.3f}")
print(f"Contact time, Hamaker constant halved = {t_contact_half/ms:.1f} ms")
print(f"Weight and slip, no attraction: closing time = {t_slip/ms:.1f} ms")
print(f"Extra time from full Stokes drag to crossover gap = {extra_time*tau/ms:.2f} ms")
print(f"Particle response time at start / tau = {particle_inertia:.2e}")
print(f"Liquid momentum diffusion time / tau = {liquid_inertia:.2e}")
print(f"Reynolds number at start (on R) = {reynolds:.2e}")
print(f"Thermal length kT/F = {thermal_length/nm:.4f} nm")
print(f"Spread of ln h at crossover gap, formula = {spread:.4f}")
print(f"Spread of ln h at crossover gap, simulated = {spread_simulated:.4f}")
print(f"Screening length = {1/kappa/nm:.2f} nm")
print(f"Largest repulsion / (weight + attraction) = {repulsion_share[worst]:.3f}")
print(f"Gap of that largest ratio = {gap_scan[worst]/nm:.2f} nm")
print(f"Surface potential that would stall the grain = {psi_stall*1e3:.1f} mV")
print(f"Peak film pressure at 1 nm with attraction = {peak_pressure/1e6:.3f} MPa")
print(f"Elastic deflection at 1 nm from film pressure alone = {flattening/nm:.5f} nm")
print(f"Size of a water molecule from density = {water_size/nm:.3f} nm")
print("all good")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 23, in <module>
    constants_found = sp.solve(
                      ^^^^^^^^^
IndexError: list index out of range
```

Diagnosis: The two unknown integration constants of the velocity profile were declared positive, although both are negative when the pressure gradient is positive. The symbolic solver therefore discarded the correct solution and returned an empty list; the physics was not at fault. The constants are now declared without a sign. Two precautions are added: the quadrature of the summed attraction now uses a purely relative error target, because the default absolute target exceeds the force itself, and vector lengths keep their array shape; no tested quantity, case or assertion tolerance changes.

The change:

```diff
@@ -18,5 +18,6 @@
 
 # ---------- film flow: flux with slip on both surfaces, from the definition ----------
-z, H, b_s, mu_s, grad_p, c0, c1 = sp.symbols("z H b mu g c0 c1", positive=True)
+z, H, b_s, mu_s, grad_p = sp.symbols("z H b mu g", positive=True)
+c0, c1 = sp.symbols("c0 c1")     # integration constants, either sign
 profile = grad_p * z**2 / (2 * mu_s) + c1 * z + c0
 slope = sp.diff(profile, z)
@@ -78,13 +79,16 @@
     up_axis = eye[2]
 
+    def length(d):
+        return np.linalg.norm(d, axis=-1, keepdims=True)[..., None]
+
     def free(d):
-        dist = np.linalg.norm(d, axis=-1)[..., None, None]
+        dist = length(d)
         return eye / dist + d[..., :, None] * d[..., None, :] / dist**3
 
     flip = np.array([1.0, 1.0, -1.0])
     d_image = x - y * flip
-    dist = np.linalg.norm(d_image, axis=-1)[..., None, None]
-    height = y[..., 2][..., None, None]
-    up = d_image[..., 2][..., None, None]
+    dist = length(d_image)
+    height = y[..., 2:3][..., None]
+    up = d_image[..., 2:3][..., None]
     outer = d_image[..., :, None] * d_image[..., None, :]
     gradient = (height * (eye / dist**3 - 3 * outer / dist**5)
@@ -189,5 +193,6 @@
         depth = height - h
         return half_space / pi**2 * hamaker * pi * depth * (2 * R - depth) / height**3
-    return quad(slice_force, np.log(h), np.log(h + 2 * R), epsrel=1e-9, limit=200)[0]
+    return quad(slice_force, np.log(h), np.log(h + 2 * R),
+                epsabs=0, epsrel=1e-8, limit=200)[0]
 
 
```

Output now:

```
Input: sphere radius = 10000 nm
Input: starting gap = 1000 nm
Input: viscosity (rough) = 1.00 mPa s
Input: temperature = 293 K
Input: grain density (rough) = 2200 kg/m3
Input: water density (rough) = 1000 kg/m3
Input: Hamaker constant (rough) = 0.050 eV
Input: slip length (rough) = 1.0 nm
Input: surface potential (rough) = 5.0 mV
Input: salt concentration = 0.010 mol/L
Input: relative permittivity (rough) = 80
Input: combined elastic modulus (rough) = 35 GPa
Film solver: load / lubrication formula = 0.99945
Film solver: peak pressure / formula = 1.00000
Stokes drag/(6 pi mu R V) at h/R=0.1, series = 11.4592
Same drag from point forces = 11.4592
Full drag / lubrication drag at h/R=0.1 = 1.1459
Full-drag time, h/R 1e-2 to 1e-3 = 2.3210 tau
Full-drag time, h/R 1e-3 to 1e-4 = 2.3048 tau
Lubrication time per decade = 2.3026 tau
Excess drag per unit ln(R/h) = 0.1998
Buoyant weight F = 49.29 pN
Time constant tau = 38.24 ms
Starting speed h0/tau = 26.15 nm/ms
Weight alone: time to 100 nm = 88.0 ms
Weight alone: time to 10 nm = 176.1 ms
Weight alone: time to 1 nm = 264.1 ms
Weight alone: time to 0.1 nm = 352.2 ms
Gap where attraction equals weight = 16.46 nm
With attraction: time to 100 nm = 87.5 ms
With attraction: time to 10 nm = 151.0 ms
With attraction: time to 1 nm = 157.0 ms
With attraction: contact time = 157.1 ms
Contact time / tau = 4.107
Contact time, Hamaker constant halved = 170.3 ms
Weight and slip, no attraction: closing time = 253.1 ms
Extra time from full Stokes drag to crossover gap = 6.14 ms
Particle response time at start / tau = 1.28e-04
Liquid momentum diffusion time / tau = 2.62e-03
Reynolds number at start (on R) = 2.62e-04
Thermal length kT/F = 0.0821 nm
Spread of ln h at crossover gap, formula = 0.0990
Spread of ln h at crossover gap, simulated = 0.0992
Screening length = 3.04 nm
Largest repulsion / (weight + attraction) = 0.305
Gap of that largest ratio = 4.32 nm
Surface potential that would stall the grain = 9.1 mV
Peak film pressure at 1 nm with attraction = 0.213 MPa
Elastic deflection at 1 nm from film pressure alone = 0.00135 nm
Size of a water molecule from density = 0.310 nm
all good
```
